# Tutorial sheet: a gate that transmits K of N edge channels

## Problem

A two-dimensional electron gas in a field $B\hat z$, $B>0$, forms a Hall bar along $x$. Seen from $+z$, six contacts are numbered clockwise: the source 1 on the left, probes 2 and 3 on the top edge, the drain 4 on the right, probes 5 and 6 on the bottom edge. A gate crosses the whole bar, with 2 and 6 to its left and 3 and 5 to its right. The Fermi energy lies in a bulk gap everywhere except on the flanks of the gate, where the potential rises monotonically toward the gate: $N$ Landau levels are below it outside the gate and $K$ under the gate, $1\le K\le N$. Each spin-resolved level counts once.

A current $I$ enters at 1 and leaves at 4, the probes draw none, and $R_{14,kl}=(V_k-V_l)/I$. Assume:

- $eV$ and $k_BT$ are small against all gaps, including those under the gate;
- bar and gate are many magnetic lengths wide, so that nothing tunnels across the bulk;
- the contacts are ideal: each absorbs all $N$ arriving channels and fills all $N$ departing channels to its own electrochemical potential.

(a) Write the current at each contact in terms of the voltages and find all transmissions.

(b) Show that $R_{14,23}=R_{14,65}=(h/e^2)(1/K-1/N)$.

(c) Find the diagonal resistances $R_{14,25}$ and $R_{14,63}$, and the Hall resistances $R_{14,26}$ and $R_{14,35}$.

(d) Repeat for reversed field.

(e) Evaluate everything for $N=3$, $K=2$, $I=10$ nA.

## Hints

1. In the gauge $\mathbf A=(-By,0,0)$ the wave number $k$ fixes the orbit centre. Differentiate $E_n(k)$ to get the direction of motion along a wall, and apply the same rule to the two flanks of the gate.
2. Compute the current carried by one channel between two electrochemical potentials by changing the variable from $k$ to $E$.
3. At each place where a flank of the gate meets an edge, count incoming and outgoing channels. Ask what unitarity fixes without any knowledge of interchannel mixing.
4. Set $V_4=0$. A probe draws no current, so its voltage is an average over what arrives. Start with the probes fed by a single contact.
5. For (d), find a reflection of the device that undoes the field reversal.

## Solution

### (a) Directions, currents and transmissions

**Direction of motion.** For charge $-e$ and a potential $U(y)$ uniform along $x$, the states are $e^{ikx}\chi(y)$ with

$$H_k=\frac{p_y^2}{2m}+\frac{(\hbar k-eBy)^2}{2m}+U(y).$$

With $l^2=\hbar/eB$, $\omega_c=eB/m$ and $\eta=y-kl^2$, this becomes $H_k=p_\eta^2/2m+m\omega_c^2\eta^2/2+U(\eta+kl^2)$. Only $U$ now depends on $k$, so the Hellmann-Feynman theorem gives

$$v_n(k)=\frac1\hbar\frac{dE_n}{dk}=\frac{l^2}{\hbar}\langle U'\rangle=\frac{\langle U'\rangle}{eB}.$$

At the top edge $U'>0$, so every state there moves along $+x$. Rotating the axes gives the rule $\mathbf v=\langle\nabla U\rangle\times\hat z/eB$ for any straight wall or monotonic step. Electrons therefore circulate $1\to2\to3\to4\to5\to6\to1$. On the left flank of the gate $U$ rises along $+x$, and $\hat x\times\hat z=-\hat y$, so states there move down; on the right flank they move up. The levels $n=K,\dots,N-1$ lie below the Fermi energy outside the gate and above it under the gate, so each crosses it on each flank. Each flank carries $N-K$ channels.

**Current per channel.** A length $L$ holds $L\,dk/2\pi$ states per channel, each carrying particle current $v/L$. Raising the electrochemical potential of a channel from $\mu_0$ to $\mu$ adds

$$J=\int\frac{dk}{2\pi}\frac1\hbar\frac{dE}{dk}\,[f(E-\mu)-f(E-\mu_0)]=\frac1h\int dE\,[f(E-\mu)-f(E-\mu_0)]=\frac{\mu-\mu_0}{h}.$$

The last step extends the integral over all $E$, which is allowed because the difference of Fermi functions is negligible outside the gap, and uses $\int dE\,[f(E-\mu)-f(E-\mu_0)]=\mu-\mu_0$, which follows from $\partial_\mu\int dE\,[\dots]=\int dE\,(-\partial_E f)=1$.

**Contact currents.** Let $T_{ij}$ be the transmission from $j$ to $i$ summed over channels. Contact $i$ emits $N(\mu_i-\mu_0)/h$ and absorbs $\sum_jT_{ij}(\mu_j-\mu_0)/h$. Multiplying by the charge $-e$ and setting $\mu_i-\mu_0=-eV_i$ gives two minus signs, so the electric current into the sample is

$$I_i=\frac{e^2}{h}\Big(NV_i-\sum_{j}T_{ij}V_j\Big).\tag{1}$$

Two sum rules hold. Every emitted electron ends somewhere, so $\sum_iT_{ij}=N$. Equal voltages are equilibrium and drive no current, so $\sum_jT_{ij}=N$; this also makes the zero of voltage free.

**Transmissions.** Where no gate intervenes, all $N$ channels run to the next contact: $T_{21}=T_{43}=T_{54}=T_{16}=N$.

At the top left corner of the gate, $N$ channels arrive from contact 2. The outgoing channels are $K$ along the top edge under the gate and $N-K$ down the left flank. The corner is described by a unitary $N\times N$ matrix $S$, each row of which has unit norm, so the flux into the $K$ gate channels is

$$\sum_{a=1}^{K}\sum_{b=1}^{N}|S_{ab}|^2=\sum_{a=1}^{K}1=K,$$

and the flux down the flank is $N-K$ by the same sum over the other rows. Neither the mixing between channels nor the detailed shape of the flank enters, as long as the flank is monotonic and each level crosses the Fermi energy only once on it. A dip or ridge on the flank can add counter-propagating channels, and with mixing $T_{32}$ may then differ from $K$. At the top right corner everything that arrives can leave only toward contact 3, and at the bottom left corner only toward contact 6. Hence $T_{32}=K$ and $T_{62}=N-K$. The channels from contact 5 split in the same way at the bottom right corner: $T_{65}=K$, $T_{35}=N-K$. All other $T_{ij}$ vanish, and both sum rules are met.

### (b) Longitudinal resistance

Set $V_4=0$, $V_1=V$. Equation (1) with $I_i=0$ at the probes gives

$$NV_2=NV_1\ \Rightarrow\ V_2=V,\qquad NV_5=NV_4\ \Rightarrow\ V_5=0,$$

$$NV_3=KV_2+(N-K)V_5\ \Rightarrow\ V_3=\frac KN V,$$

$$NV_6=KV_5+(N-K)V_2\ \Rightarrow\ V_6=\frac{N-K}{N}V.$$

The source current is

$$I=\frac{e^2}{h}N(V_1-V_6)=\frac{e^2}{h}\,[N-(N-K)]\,V=\frac{e^2}{h}KV,$$

and at the drain $I_4=(e^2/h)N(0-V_3)=-(e^2/h)KV=-I$, as conservation requires. With $R_K=h/e^2$,

$$R_{14,23}=R_K\frac{V-KV/N}{KV}=R_K\frac{N-K}{NK}=R_K\Big(\frac1K-\frac1N\Big),$$

$$R_{14,65}=R_K\frac{(N-K)V/N-0}{KV}=R_K\Big(\frac1K-\frac1N\Big).$$

Call this value $R_L$. It vanishes for $K=N$, the open bar, and for $K=0$ no current flows and the ratio is undefined. If channels are counted in spin-degenerate pairs, each carries twice the current and $R_K$ is replaced by $h/2e^2$ throughout.

The gate scatters elastically, so the heat appears elsewhere. At zero temperature a channel filled to $\mu$ that relaxes in a contact at $\mu_c$ releases $\int_{\mu_c}^{\mu}(E-\mu_c)\,dE/h=(\mu-\mu_c)^2/2h$. Probe 3 receives $K$ channels at $V$ and $N-K$ at $0$:

$$P_3=\frac{e^2}{2h}\Big[K\frac{(N-K)^2}{N^2}+(N-K)\frac{K^2}{N^2}\Big]V^2=\frac{e^2}{2h}\frac{K(N-K)}{N}V^2.$$

Exchanging $K\leftrightarrow N-K$ gives $P_6=P_3$. Since $I^2R_L=(e^2/h)K^2V^2(N-K)/NK$, one finds $P_3+P_6=I^2R_L$. In this model the longitudinal resistance measures the heat of equilibrating unequally filled channels in the two probes downstream of the gate. This balance is analytic and is not part of the numerical check.

### (c) Diagonal and Hall resistances

The same voltages give

$$R_{14,25}=R_K\frac{V-0}{KV}=\frac{R_K}{K},$$

$$R_{14,63}=R_K\frac{(N-K)V/N-KV/N}{KV}=R_K\frac{N-2K}{NK}=R_K\Big(\frac1K-\frac2N\Big),$$

$$R_{14,26}=R_K\frac{V-(N-K)V/N}{KV}=\frac{R_K}{N},\qquad R_{14,35}=R_K\frac{KV/N-0}{KV}=\frac{R_K}{N}.$$

The diagonal $R_{14,25}$ equals the two-terminal resistance $V/I=R_K/K$, because probe 2 copies the source and probe 5 copies the drain; it counts the channels under the gate and does not depend on $N$. The Hall resistance $R_H=R_K/N$ counts the channels outside and does not depend on the gate. Since $V_2-V_5=(V_2-V_3)+(V_3-V_5)$ and $V_6-V_3=(V_6-V_5)-(V_3-V_5)$,

$$R_{14,25}=R_L+R_H,\qquad R_{14,63}=R_L-R_H.$$

The second diagonal is positive for $K<N/2$, zero at $K=N/2$, where both probes receive the same mixture of filled and empty channels, and negative for $K>N/2$. A negative value violates nothing, because the probes draw no current and the power $IV$ stays positive. At $K=N$ the diagonals are $\pm R_K/N$.

### (d) Reversed field

Reversing $B$ reverses $\mathbf v$ on every wall and flank, so $T_{ij}(-B)=T_{ji}(B)$. The nonzero transmissions are $T_{12}=T_{34}=T_{45}=T_{61}=N$, $T_{23}=T_{56}=K$, $T_{26}=T_{53}=N-K$. Then $V_6=V$, $V_3=0$, and

$$V_5=\frac{KV_6+(N-K)V_3}{N}=\frac KNV,\qquad V_2=\frac{KV_3+(N-K)V_6}{N}=\frac{N-K}{N}V,$$

with $I=(e^2/h)N(V_1-V_2)=(e^2/h)KV$. These are the earlier voltages under the mirror $2\leftrightarrow6$, $3\leftrightarrow5$. The mirror maps the pair $23$ to $65$, $25$ to $63$, $26$ to $62$ and $35$ to $53$. Therefore $R_L$ is unchanged, the diagonals trade values, $R_{14,63}=R_K/K$ and $R_{14,25}=R_K(1/K-2/N)$, and both Hall resistances become $-R_K/N$.

### (e) Numbers

The values $N=3$, $K=2$, $I=10$ nA are round model parameters, and $R_K=25812.807\ \Omega$. The source voltage is $V=IR_K/K=10\ \text{nA}\times12906.4\ \Omega=129.06\ \mu$V, so the gaps must be large against the corresponding energy $eV$. This is a real restriction: for spin-resolved levels the gap at $N=3$ is normally a spin splitting, which in GaAs at 4 T is only about 0.1 meV before exchange enhancement, smaller than $eV=0.129$ meV, so with the bare gap this current would violate the first assumption. If $eV$ is too large for the gap, a lower current reduces $V$ in proportion and, within this model, leaves the resistances unchanged. It does not help against temperature or disorder: $k_BT$ and the broadening of the levels must also be small against the gap, and 0.1 meV corresponds to only about 1.2 K. For $B>0$:

$$V_2=129.06\ \mu\text{V},\quad V_3=\tfrac23(129.06)=86.04\ \mu\text{V},\quad V_5=0,\quad V_6=\tfrac13(129.06)=43.02\ \mu\text{V}.$$

Dividing the differences by $I$:

| pair | $V_k-V_l$ (μV) | $R$ ($h/e^2$) | $R$ (Ω) |
|---|---|---|---|
| 23, 65 | 43.02 | $1/2-1/3=0.16667$ | 4302.1 |
| 25 | 129.06 | $1/2=0.50000$ | 12906.4 |
| 63 | −43.02 | $1/2-2/3=-0.16667$ | −4302.1 |
| 26, 35 | 86.04 | $1/3=0.33333$ | 8604.3 |

For $B<0$ the voltages $V_1,\dots,V_6$ are $129.06$, $43.02$, $0$, $0$, $86.04$, $129.06\ \mu$V, giving $R_{14,25}=-4302.1\ \Omega$, $R_{14,63}=12906.4\ \Omega$ and Hall resistances $-8604.3\ \Omega$.

The numerical check uses a spinless square lattice of $110\times90$ sites with spacing $a$, flux $0.03333\,h/e$ per cell ($l=2.185\,a$) and six semi-infinite leads, three on each end in the same cyclic order. It computes $T_{ij}$ from Green's functions with no pattern assumed. For $(N,K)=(3,1),(3,2),(3,3),(2,1)$ and both field signs, transmissions and resistances are tested against the results above; the largest absolute deviation of any $T_{ij}$ from its integer is $6.3\times10^{-14}$. In units of $h/e^2$ and for $B>0$, $(3,1)$ gives $R_{14,63}=+0.33333$ and $(2,1)$ gives $0.00000$, which with the table covers all three signs. The current on the upper half of a strip, in units of $\Delta\mu/h$, comes out as $1.00000$, $2.00000$, $2.99999$ for $N=1,2,3$, positive as the direction rule demands.

## Variation 1: a constriction with non-integer transmission

*The gate is replaced by any elastic scatterer, far from the contacts, with $T_{32}=T$, $0<T\le N$. Find the resistances.*

The only lines leaving the scatterer lead to contacts 3 and 6, and the only lines entering come from 2 and 5. The sum rules then fix the rest. Emission from 2 gives $T_{62}=N-T$. Arrival at 3 gives $T_{35}=N-T$. Arrival at 6 gives $T_{65}=N-T_{62}=T$. This is the pattern of (a) with $K\to T$, and (b) and (c) never used that $K$ is an integer. For reversed field the same sum rules give the pattern of (d) with $T'=T_{23}(-B)$ in place of $K$. For a scatterer described by a static real potential, $T'=T$: the complex conjugate of a scattering state, with its spin flipped if a Zeeman term is present, solves the Schrödinger equation with $B$ reversed and has incoming and outgoing waves exchanged, so $T_{ij}(-B)=T_{ji}(B)$ holds beyond the gate of (d). The results of (d) then carry over with $K\to T$. The lattice test below is for $B>0$ only. For $B>0$,

$$R_L=R_K\Big(\frac1T-\frac1N\Big),\quad R_{14,25}=\frac{R_K}{T},\quad R_{14,63}=R_K\Big(\frac1T-\frac2N\Big),\quad R_H=\frac{R_K}{N}.$$

One point changes: $T$ now depends on energy. If it is nearly constant over $eV$ and $k_BT$, its value at the Fermi energy can be used. Otherwise $T$ in these formulas stands for the average $\int dE\,T(E)[f(E-\mu_1)-f(E-\mu_4)]/(\mu_1-\mu_4)$, because contacts 2 and 5 emit with the electrochemical potentials of the source and the drain. This takes $T(E)$ as fixed; in a real constriction the bias can also change the potential of the scatterer, and with it $T(E)$.

The lattice test uses $N=3$, the Fermi energy midway between the third and fourth Landau levels, and a wall two sites thick and $50t$ high ($t$ is the hopping) with a slit. The values of $T$ belong to these choices: an impenetrable wall gives $1.425$, $2.015$, $2.483$, and raising the Fermi energy by $0.05t$ gives $1.526$, $2.027$, $2.609$. Resistances are in $h/e^2$:

| slit | $T$ | $R_{14,23}$ | $R_{14,25}$ | $R_{14,63}$ |
|---|---|---|---|---|
| $5a$ | 1.4490 | 0.3568 | 0.6902 | 0.0235 |
| $7a$ | 2.0185 | 0.1621 | 0.4954 | −0.1712 |
| $9a$ | 2.5022 | 0.0663 | 0.3997 | −0.2670 |

For the $7a$ slit, $1/2.0185=0.4954$ and $0.4954-0.3333=0.1621$. The Hall pairs stay at $0.3333$, and $R_{14,63}$ changes sign between the first two rows, as it must when $T$ passes $N/2$.

## Variation 2: a probe that admits only K channels

*Probe 3 has its own gate, so that only $K$ channels enter and leave it; the others pass on to the drain. Take $B>0$. Which resistances survive?*

The equations for $V_2$, $V_5$, $V_6$ and $I_1$ involve only $T_{21}$, $T_{54}$, $T_{62}$, $T_{65}$ and $T_{16}$. None of these paths passes probe 3, so $V_2=V$, $V_5=0$, $V_6=(N-K)V/N$ and $I=(e^2/h)KV$ stand. Thus $R_{14,65}$, $R_{14,25}$ and $R_{14,26}$ keep their values.

For probe 3, equation (1) holds with $K$ in place of $N$, and the arrival sum rule reads $T_{32}+T_{35}=K$. Zero current gives $KV_3=T_{32}V$, so

$$R_{14,23}=R_K\frac{V-T_{32}V/K}{KV}=R_K\frac{T_{35}}{K^2},\qquad R_{14,35}=R_K\frac{T_{32}}{K^2},$$

$$R_{14,63}=R_K\Big(\frac{N-K}{NK}-\frac{T_{32}}{K^2}\Big).$$

Unitarity no longer fixes $T_{32}$, which depends on mixing between the gate and the probe. If the channels equilibrate fully on the way, each carries the fraction $K/N$ of flux from contact 2, so $T_{32}=K^2/N$, $T_{35}=K(N-K)/N$, and the ideal results return. If the transmitted channels reach the probe unmixed, $T_{32}=K$ and $T_{35}=0$, so that $R_{14,23}=0$, $R_{14,35}=R_K/K$ and $R_{14,63}=-R_K/N$, while the bottom edge still shows $R_K(1/K-1/N)$. With all other contacts ideal, an ideal probe 3, or full equilibration of the channels before it, therefore guarantees the formula of (b) for $R_{14,23}$. Without either, $R_{14,23}$ agrees with it only if the mixing happens to give $T_{32}=K^2/N$.

On the lattice with $N=2$, $K=1$, the transmissions are $T_{32}=0.9993$ and $T_{35}=0.0007$. In units of $h/e^2$ this gives $R_{14,23}=0.0007$ against the ideal $0.5000$, $R_{14,63}=0.5000-0.9993=-0.4993$ against $0$, and $R_{14,35}=0.9993$ against $0.5000$. The program tests that $R_{14,65}=0.5000$, $R_{14,25}=1.0000$ and $R_{14,26}=0.5000$ are unchanged and that $R_{14,23}$ and $R_{14,63}$ fall below their ideal values. This disorder-free lattice sits close to the unmixed limit. The value of $T_{35}$ belongs to this one geometry. The shape and length of the ramps were not varied, so no cause is assigned to its small size.

## Numbers as computed

```
lattice: flux 0.03333 h/e per cell, l_B = 2.1851 a
lattice: 110 x 90 sites, lead width 30 a, gate plateau 30 a, ramps 10 a
Landau levels 0..3 (t): -3.7960 -3.3987 -3.0225 -2.6669
top-edge current / (dmu/h), N=1,2,3: 1.00000 2.00000 2.99999
resistance order: R23 R65 R25 R63 R26 R35 (h/e^2)
N=3 K=1: E_F = -2.8447 t, gate U0 = 0.7526 t
  B=+1 lattice: 0.66667 0.66667 1.00000 0.33333 0.33333 0.33333
  B=-1 lattice: 0.66667 0.66667 0.33333 1.00000 -0.33333 -0.33333
N=3 K=2: E_F = -2.8447 t, gate U0 = 0.3659 t
  B=+1 lattice: 0.16667 0.16667 0.50000 -0.16667 0.33333 0.33333
  B=-1 lattice: 0.16667 0.16667 -0.16667 0.50000 -0.33333 -0.33333
N=3 K=3: E_F = -2.8447 t, gate U0 = 0.0000 t
  B=+1 lattice: 0.00000 0.00000 0.33333 -0.33333 0.33333 0.33333
  B=-1 lattice: 0.00000 0.00000 -0.33333 0.33333 -0.33333 -0.33333
N=2 K=1: E_F = -3.2106 t, gate U0 = 0.3867 t
  B=+1 lattice: 0.50000 0.50000 1.00000 0.00000 0.50000 0.50000
  B=-1 lattice: 0.50000 0.50000 0.00000 1.00000 -0.50000 -0.50000
largest |T_lattice - integer pattern| = 6.3e-14
slit 5 a, N=3: T = 1.4490; R: 0.3568 0.3568 0.6902 0.0235 0.3333 0.3333
slit 7 a, N=3: T = 2.0185; R: 0.1621 0.1621 0.4954 -0.1712 0.3333 0.3333
slit 9 a, N=3: T = 2.5022; R: 0.0663 0.0663 0.3997 -0.2670 0.3333 0.3333
selective probe 3, N=2 K=1: T32 = 0.9993, T35 = 0.0007
  R: 0.0007 0.5000 1.0000 -0.4993 0.5000 0.9993
  ideal-probe R: 0.5000 0.5000 1.0000 0.0000 0.5000 0.5000
example: N=3, K=2, I = 10 nA, h/e^2 = 25812.807 ohm
T21 T32 T62 T43 T54 T65 T35 T16: 3.0000 2.0000 1.0000 3.0000 3.0000 2.0000 1.0000 3.0000
B=+1 V1..V6 (uV): 129.06 129.06 86.04 0.00 0.00 43.02
  R14,23 = +0.16667 h/e^2 = +4302.1 ohm, V2-V3 = +43.02 uV
  R14,65 = +0.16667 h/e^2 = +4302.1 ohm, V6-V5 = +43.02 uV
  R14,25 = +0.50000 h/e^2 = +12906.4 ohm, V2-V5 = +129.06 uV
  R14,63 = -0.16667 h/e^2 = -4302.1 ohm, V6-V3 = -43.02 uV
  R14,26 = +0.33333 h/e^2 = +8604.3 ohm, V2-V6 = +86.04 uV
  R14,35 = +0.33333 h/e^2 = +8604.3 ohm, V3-V5 = +86.04 uV
  two-terminal = 0.50000 h/e^2 = 12906.4 ohm
B=-1 V1..V6 (uV): 129.06 43.02 0.00 0.00 86.04 129.06
  R14,23 = +0.16667 h/e^2 = +4302.1 ohm, V2-V3 = +43.02 uV
  R14,65 = +0.16667 h/e^2 = +4302.1 ohm, V6-V5 = +43.02 uV
  R14,25 = -0.16667 h/e^2 = -4302.1 ohm, V2-V5 = -43.02 uV
  R14,63 = +0.50000 h/e^2 = +12906.4 ohm, V6-V3 = +129.06 uV
  R14,26 = -0.33333 h/e^2 = -8604.3 ohm, V2-V6 = -86.04 uV
  R14,35 = -0.33333 h/e^2 = -8604.3 ohm, V3-V5 = -86.04 uV
  two-terminal = 0.50000 h/e^2 = 12906.4 ohm
```
